# Can I use the elastic or calorimetric Debye temperature in the Debye–Waller factor of aluminium?

**Question**

I need the Debye–Waller factor of aluminium wiring metal at 300 K, treated as a bulk harmonic fcc crystal. I have the compiled room-temperature stiffnesses $C_{11}$ = 106.75 GPa, $C_{12}$ = 60.41 GPa and $C_{44}$ = 28.34 GPa (listed by Blaschke), and a compiled Debye temperature of 428 K (listed by Wikipedia, temperature not stated). I take the atomic mass $M$ = 26.98 amu and an assumed lattice constant $a$ = 4.0 Å, and I fit a nearest-neighbour Born–von Kármán model to the stiffnesses.

The Debye formula for the mean-square displacement contains a temperature $\Theta_M$. Can I put in the Debye temperature from the sound velocities or from the heat capacity? If not, what replaces it, and how large is the error?

**Answer**

No. The attempt below makes that substitution, and **it is wrong**. The displacement and the heat capacity are different averages over the phonon spectrum, and your model gives each of them its own Debye temperature.

## Model and conventions

The crystal is infinite, harmonic and stable, with one atom per primitive cell. Let $U$ be the thermal mean of $u_x^2$, the squared displacement along one axis. In kinematic diffraction a Bragg intensity carries the factor $e^{-Q^2U}$, where $Q=4\pi\sin\theta/\lambda$ for Bragg angle $\theta$ and wavelength $\lambda$. The $B$ factor is $8\pi^2U$.

The neighbour at $(a/2)(1,1,0)$ is coupled by a spring matrix with $xx$ and $yy$ elements $\alpha$, $zz$ element $\beta$, and $xy$ and $yx$ elements $\gamma$. Summing over the twelve neighbours gives a matrix $K(\mathbf q)$ whose eigenvalues are $M\omega^2$:

$$K_{xx}=4\alpha(2-c_xc_y-c_xc_z)+4\beta(1-c_yc_z),\qquad K_{xy}=4\gamma s_xs_y. \tag{1}$$

Here $c_i=\cos(aq_i/2)$ and $s_i=\sin(aq_i/2)$, and the other elements follow by permuting the axes. With the density $\rho=4M/a^3$, the matrix $\rho K/M$ must reduce at small $q$ to the elastic matrix

$$\Lambda_{xx}=C_{11}q_x^2+C_{44}(q_y^2+q_z^2),\qquad \Lambda_{xy}=(C_{12}+C_{44})q_xq_y .$$

Comparing coefficients gives

$$aC_{11}=4\alpha,\qquad aC_{44}=2(\alpha+\beta),\qquad a(C_{12}+C_{44})=4\gamma, \tag{2}$$

so $\alpha$ = 10.7 N/m, $\beta$ = −5.01 N/m and $\gamma$ = 8.88 N/m. These constants are held fixed at all temperatures. The computed numbers below belong to this model, with its assumed $a$ and its nearest-neighbour range.

Angle brackets denote the average over the three branches and the Brillouin zone, $\langle f\rangle=\int g(\omega)f(\omega)\,d\omega$, with the density of states $g$ normalised to 1.

In a crystal of $N$ atoms, a mode with unit polarisation vector $\mathbf e$ contributes $\hbar|e_x|^2\coth(\hbar\omega/2k_BT)/(2NM\omega)$ to $U$. Cubic symmetry makes the three axes equivalent, so $|e_x|^2$ can be replaced by $1/3$ in the sum over the $3N$ modes:

$$U=\frac{\hbar}{2M}\left\langle\frac1\omega\coth\frac{\hbar\omega}{2k_BT}\right\rangle. \tag{3}$$

## The wrong attempt

**Step 1.** The eigenvalues of $\Lambda$ are $\rho v^2q^2$, which gives three sound velocities $v$ in each direction. Let $\bar v^{-3}$ be the mean of $v^{-3}$ over branches and directions. Counting the long waves gives

$$g(\omega)\to\frac{3\omega^2}{\omega_{\rm el}^3}\quad(\omega\to0),\qquad \omega_{\rm el}=\bar v\,q_D,\qquad q_D=\frac{(24\pi^2)^{1/3}}{a}. \tag{4}$$

The model has $\bar v$ = 3430 m/s, and its elastic Debye temperature $\Theta_{\rm el}=\hbar\omega_{\rm el}/k_B$ is 405 K. By (4), the heat capacity per atom tends to $(12\pi^4/5)k_B(T/\Theta_{\rm el})^3$ as $T\to0$, so $\Theta_{\rm el}$ is also the low-temperature calorimetric value.

**Step 2.** For a spectrum proportional to $\omega^2$ up to a cutoff $k_B\Theta_M/\hbar$, equation (3) becomes the Debye formula

$$U_D(\Theta_M)=\frac{3\hbar^2}{2Mk_B\Theta_M}\int_0^1 z\coth\frac{z\Theta_M}{2T}\,dz. \tag{5}$$

**Step 3 (wrong).** Identify the two temperatures:

$$\Theta_M=\Theta_{\rm el}. \tag{6}$$

At 300 K this gives the **wrong answer** $U$ = 0.01034 Å², or $B$ = 0.816 Å². Putting in the compiled 428 K instead gives $U$ = 0.00932 Å².

## The symptom

Since $\coth x>1/x$ for $x>0$, equation (3) puts a floor under $U$:

$$U>k_BT\chi,\qquad \chi=\frac{\langle\omega^{-2}\rangle}{M}=\text{zone average of }\tfrac13\operatorname{tr}K^{-1}. \tag{7}$$

The floor is the classical equipartition value, and $\chi$ is the static displacement of an atom per unit force applied to that atom. Quantum motion can raise $U$ above this value and cannot lower it.

To evaluate $\chi$, integrate over the tetrahedron with corners $(0,0,0)$, $(1,0,0)$, $(1,1,0)$ and $(\frac12,\frac12,\frac12)$ in units of $2\pi/a$, which represents the whole zone by symmetry. With a radial coordinate measured from the origin, the volume element cancels the $q^{-2}$ singularity. A five-point Gauss rule in each of the three coordinates gives $\chi$ = 0.0288 m/N, and a four-point rule changes this by 0.0010 %.

At 300 K the floor is therefore 0.01195 Å². The attempt gave 0.01034 Å². **A result that includes zero-point motion has come out below the classical value for the same springs**, in contradiction with (7).

A second check needs no numerical integration. The zone average of each product $c_ic_j$ with $i\ne j$ vanishes, so the trace of (1) gives

$$\langle\omega^2\rangle=\frac{8\alpha+4\beta}{M}. \tag{8}$$

The spectrum used in the attempt has $\langle\omega^2\rangle=\frac35\omega_{\rm el}^2$, which exceeds (8) by 15.8 %. It is therefore not the spectrum of this lattice.

## The faulty line

The fault is (6). Equation (4) describes the limit $\omega\to0$, and equation (5) holds for a spectrum that is parabolic all the way to its cutoff. Joining them assumes that the parabola fixed by the sound waves continues through the entire spectrum.

For the $T^3$ heat capacity that assumption does no harm, because the modes with $\hbar\omega\gg k_BT$ are frozen out. The classical displacement, however, weights the spectrum by $\omega^{-2}$, and for a parabola $g(\omega)/\omega^2$ is constant. Even within the Debye spectrum, half of $\langle\omega^{-2}\rangle$ comes from the upper half of the frequency range, about which (4) says nothing.

## The mended derivation

Keep the true $g(\omega)$ in (3) and use the partial-fraction expansion

$$\coth x=\frac1x+\sum_{m=1}^\infty\frac{2x}{x^2+m^2\pi^2}.$$

For $x>0$ each term of the sum lies between $2x/(m\pi)^2-2x^3/(m\pi)^4$ and $2x/(m\pi)^2$. With $\sum m^{-2}=\pi^2/6$ and $\sum m^{-4}=\pi^4/90$ this gives

$$\frac1x+\frac x3-\frac{x^3}{45}<\coth x<\frac1x+\frac x3 .$$

The three terms on the left begin the Laurent series of $\coth x$. Setting $x=\hbar\omega/2k_BT$ and averaging yields

$$\boxed{U=\frac{k_BT}{M}\langle\omega^{-2}\rangle+\frac{\hbar^2}{12Mk_BT}-\frac{\hbar^4\langle\omega^2\rangle}{720M(k_BT)^3}+\dots} \tag{9}$$

The poles of $\coth x$ at $\pm i\pi$ make the series converge when $\hbar\omega_{\max}<2\pi k_BT$, where $\omega_{\max}$ is the highest phonon frequency. The two bounds on $\coth x$ hold for every $x>0$, so at every $T>0$ $U$ lies between the two-term sum and the three-term sum.

- **The classical term is fixed by the force constants alone.** It equals $k_BT\chi$, and $K$ does not contain the mass.
- **The first quantum correction is fixed by the mass alone.** The frequency cancels between $1/\omega$ and $x/3$, leaving $\langle1\rangle=1$.

At $T=0$ the hyperbolic cotangent in (3) equals 1, and a different moment appears:

$$U(0)=\frac{\hbar}{2M}\langle\omega^{-1}\rangle. \tag{10}$$

### One Debye temperature for each moment

A Debye spectrum with cutoff $\omega_D$ has $\langle\omega^n\rangle=3\omega_D^n/(n+3)$. For a general spectrum, define $\Theta_n$ by the cutoff that reproduces the $n$th moment:

$$\Theta_n=\frac{\hbar}{k_B}\left[\frac{n+3}{3}\langle\omega^n\rangle\right]^{1/n},\qquad n>-3,\ n\ne0. \tag{11}$$

The Debye formula (5) reproduces the first two terms of (9) when

$$\Theta_M=\Theta_{-2}=\frac{\hbar}{k_B}\sqrt{\frac{3}{\langle\omega^{-2}\rangle}}. \tag{12}$$

This replaces (6), and from here on $\Theta_M$ means this high-temperature value. Equation (10) becomes $U(0)=3\hbar^2/(4Mk_B\Theta_{-1})$.

As $n\to-3$, the factor $n+3$ in (11) removes the contribution of any frequency range bounded away from zero. Equation (4) then gives $\Theta_{-3}=\Theta_{\rm el}$ as the limit. At high temperature the constant-volume heat capacity per atom of the harmonic lattice is $3k_B[1-\hbar^2\langle\omega^2\rangle/(12k_B^2T^2)+\dots]$, so its leading departure from $3k_B$ is set by $\Theta_2$.

Averaging over the eigenvalues of (1), with (4) and (8) for the first and last rows, gives:

| Temperature | Quantity it describes | Model value (K) |
|---|---|---|
| $\Theta_{-3}=\Theta_{\rm el}$ | sound waves, $T^3$ heat capacity | 405 |
| $\Theta_{-2}=\Theta_M$ | $U$ at high temperature | 368 |
| $\Theta_{-1}$ | zero-point $U$ | 361 |
| $\Theta_2$ | harmonic heat capacity at high temperature | 377 |

At 300 K the classical term of (9) is 0.01195 Å² and the first quantum correction is 0.00050 Å². The third term has magnitude 7.9 × 10⁻⁶ Å², which bounds the truncation error. The result is $U$ = **0.01244 Å²**, or $B$ = **0.982 Å²**.

### Separate cutoffs for the branches

Consider an isotropic medium with one longitudinal and two transverse branches, all linear up to $q_D$. Each branch holds a third of the modes and has its own cutoff, $\Theta_{L,T}=\hbar v_{L,T}q_D/k_B$. Averaging $\omega^{-2}$ over the branches gives the first relation below, and (4) gives the second:

$$\frac{3}{\Theta_M^2}=\frac1{\Theta_L^2}+\frac2{\Theta_T^2},\qquad \frac{3}{\Theta_{\rm el}^3}=\frac1{\Theta_L^3}+\frac2{\Theta_T^3}. \tag{13}$$

By the power-mean inequality, this medium has $\Theta_M\ge\Theta_{\rm el}$, with equality when $v_L=v_T$. The two temperatures thus differ even without dispersion.

Choose $\rho v_L^2=(3C_{11}+2C_{12}+4C_{44})/5$ and $\rho v_T^2=(C_{11}-C_{12}+3C_{44})/5$. Then $\Theta_L$ = 744 K and $\Theta_T$ = 362 K, and (13) gives $\Theta_{\rm el}$ = 407 K and $\Theta_M$ = 419 K.

This $\Theta_M$ is further from the lattice value of 368 K than the one used in the attempt, so (13) does not repair it. Linear branches omit the dispersion contained in (1). Along [100], for example, all three lattice frequencies vary as $\sin(aq/4)$ and reach the zone boundary at $2/\pi$ of their linear extrapolation.

## The size of the error

The term $\hbar^2/(12Mk_BT)$ is the same for the wrong spectrum and the right one, so it cancels in the difference:

$$U_D(\Theta_{\rm el})-U=\frac{3\hbar^2T}{Mk_B}\left(\frac1{\Theta_{\rm el}^2}-\frac1{\Theta_M^2}\right)+O(T^{-3}). \tag{14}$$

The deficit grows linearly with $T$ at high temperature, and the relative error tends to $(\Theta_M/\Theta_{\rm el})^2-1$, which is -17.6 %. At $T=0$ the relative error is $\Theta_{-1}/\Theta_{\rm el}-1$, which is -10.9 %. At fixed stiffnesses every frequency scales as $\sqrt{a/M}$, so these two percentages are independent of the mass and of the assumed lattice constant.

In the table, the lattice column uses (10) at zero temperature and the three terms of (9) otherwise. The truncation bound is largest at 200 K, where it is 2.7 × 10⁻⁵ Å².

| $T$ (K) | Lattice $U$ (Å²) | Wrong, with $\Theta_{\rm el}$ (Å²) | Error (%) | Wrong, with 428 K (Å²) | Error (%) |
|---|---|---|---|---|---|
| 0 | 0.00373 | 0.00333 | -10.9 | 0.00315 | -15.6 |
| 200 | 0.00869 | 0.00728 | -16.1 | 0.00661 | -23.9 |
| 300 | 0.01244 | 0.01034 | -16.9 | 0.00932 | -25.0 |
| 600 | 0.02414 | 0.01994 | -17.4 | 0.01792 | -25.8 |

The first error column compares two treatments of the same lattice and isolates the slip. The second compares a compiled number with the model, so it also depends on the assumed $a$.

For the reflection $hkl$, $Q^2=(2\pi/a)^2(h^2+k^2+l^2)$, and the attempt overestimates the intensity by the factor $\exp\{Q^2[U-U_D(\Theta_{\rm el})]\}$. At 300 K the excess is 1.6 % for 111 and 13.3 % for 422. With the model's $\Theta_M$ = 368 K from (12), the Debye formula (5) gives 0.01244 Å² at this temperature, against the lattice value of 0.01244 Å².